# Decay of the First Two Even Modes in a Double-Gate Film: test program

```python
"""
Result under test: in a symmetric double-gate film the second even evanescent
mode decays three times faster along the channel than the fundamental when the
insulator is electrically thin:
    k3/k1 = 3*(1 + (2*pi^2/3)*r*(r^2-1)*s^3 + ...),   s = b/(a + r*b)
a: half thickness of the film       b: thickness of each insulator
r: film permittivity / insulator permittivity
k_m: decay rate of the potential, exp(-k_m*x); m = 1, 3 are even in y, m = 2 odd
Mode condition: k*a + A(k*b) = m*pi/2, A = continuous branch of arctan(r*tan)
Lengths in the device example are in nm, potentials in V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def mode_rate(a, b, r, m):
    """Decay rate from the derived mode condition."""
    def phase(k):
        return k * a + np.arctan2(r * np.sin(k * b), np.cos(k * b)) - m * np.pi / 2
    return brentq(phase, 1e-9 / a, 0.999999 * np.pi / b, xtol=1e-15, rtol=1e-15)


def layer_operator(a, b, eps_film, eps_ins, n_film, n_ins):
    """Finite-volume form of -(eps f')' and weight eps; gate node removed."""
    h = np.r_[np.full(n_film, a / n_film), np.full(n_ins, b / n_ins)]
    eps = np.r_[np.full(n_film, eps_film), np.full(n_ins, eps_ins)]
    stiff = eps / h
    main = stiff.copy()
    main[1:] += stiff[:-1]
    weight = eps * h / 2
    weight[1:] += (eps * h / 2)[:-1]
    return main, -stiff[:-1], weight


def diagonalized_rates(a, b, r, odd=False):
    """Two lowest decay rates straight from the layered differential operator."""
    main, off, weight = layer_operator(a, b, r, 1.0, 1000, 200)
    if odd:
        main, off, weight = main[1:], off[1:], weight[1:]
    values = eigh_tridiagonal(main / weight, off / np.sqrt(weight[1:] * weight[:-1]),
                              eigvals_only=True, select='i', select_range=(0, 1))
    return np.sqrt(values)


# Mode condition, and the side of 3 on which the ratio lies
for r in (0.3, 0.6, 1.0, 2.0, 5.0):
    for b in (0.05, 0.2, 0.45):
        even = diagonalized_rates(1.0, b, r)
        odd = diagonalized_rates(1.0, b, r, odd=True)
        for value, m in ((even[0], 1), (even[1], 3), (odd[0], 2)):
            assert abs(value / mode_rate(1.0, b, r, m) - 1) < 2e-5
        ratio = even[1] / even[0]
        if r == 1.0:
            assert abs(ratio - 3) < 2e-5
        else:
            assert (ratio - 3) * (r - 1) > 0


# Cubic correction: coefficient and order of the remainder
def correction(r, s):
    return 2 * np.pi**2 / 3 * r * (r**2 - 1) * s**3


def scaled_ratio_excess(r, s):
    a = 1 - r * s
    return mode_rate(a, s, r, 3) / mode_rate(a, s, r, 1) / 3 - 1


for r in (0.5, 3.0):
    misfit = [scaled_ratio_excess(r, s) / correction(r, s) - 1 for s in (0.004, 0.002)]
    assert abs(misfit[0]) < 0.01
    assert abs(misfit[0] / misfit[1] - 4) < 0.2
thin = diagonalized_rates(1 - 3 * 0.02, 0.02, 3.0)
assert abs((thin[1] / thin[0] / 3 - 1) / correction(3.0, 0.02) - 1) < 0.1

# A geometrically thin insulator that is not electrically thin: r*b = a
weak = diagonalized_rates(1.0, 0.01, 100.0)
weak_ratio = weak[1] / weak[0]
assert abs(weak_ratio / (mode_rate(1, 0.01, 100, 3) / mode_rate(1, 0.01, 100, 1)) - 1) < 1e-4
assert weak_ratio > 3.5

# Device example: silicon film, SiO2 insulators (rough typical constants)
film, b, gate_length, barrier = 20.0, 1.0, 50.0, 0.5
eps_s, eps_i = 11.7, 3.9
a, r = film / 2, eps_s / eps_i
k1, k2, k3 = (mode_rate(a, b, r, m) for m in (1, 2, 3))
s_device = b / (a + r * b)


def profile(y, k):
    if y <= a:
        return np.cos(k * y)
    return np.cos(k * a) * np.sin(k * (a + b - y)) / np.sin(k * b)


def contact(y):
    return 1.0 if y <= a else (a + b - y) / b


def weighted(function):
    return (eps_s * quad(function, 0, a)[0] + eps_i * quad(function, a, a + b)[0])


amp1, amp3 = (weighted(lambda y: profile(y, k) * contact(y))
              / weighted(lambda y: profile(y, k)**2) for k in (k1, k3))
overlap = weighted(lambda y: profile(y, k1) * profile(y, k3))
assert abs(overlap) < 1e-7 * weighted(lambda y: profile(y, k1)**2)

# Two-dimensional solution from the source edge; far end grounded
step, box, n_film, n_ins = 0.2, 60.0, 50, 5
main, off, weight = layer_operator(a, b, eps_s, eps_i, n_film, n_ins)
ny, nx = n_film + n_ins, int(round(box / step)) - 1
second_x = diags([-np.ones(nx - 1), 2 * np.ones(nx), -np.ones(nx - 1)],
                 [-1, 0, 1]) / step**2
operator = (kron(second_x, diags(weight))
            + kron(identity(nx), diags([off, main, off], [-1, 0, 1]))).tocsc()
y_nodes = np.arange(ny) * step
edge = barrier * np.where(np.arange(ny) <= n_film, 1.0, (a + b - y_nodes) / b)
load = np.zeros((nx, ny))
load[0] = weight * edge / step**2
load = load.ravel()
linear = spsolve(operator, load)


def column(x):
    return int(round(x / step)) - 1


def second_part(field):
    """Remove the fundamental using the measured far-field ratio of two rows."""
    grid = field.reshape(nx, ny)
    row = int(round(6.0 / step))
    far = column(45.0)
    return grid[:, row] - grid[far, row] / grid[far, 0] * grid[:, 0]


def measured_rates(field):
    middle = field.reshape(nx, ny)[:, 0]
    rest = second_part(field)
    slow = np.log(middle[column(20)] / middle[column(28)]) / 8
    fast = np.log(abs(rest[column(14)] / rest[column(20)])) / 6
    return slow, fast


lin1, lin3 = measured_rates(linear)
assert abs(lin1 / k1 - 1) < 0.01
assert abs(lin3 / k3 - 1) < 0.02
mid_linear = linear.reshape(nx, ny)[:, 0]
x_check = 17.0
two_modes = barrier * (amp1 * np.exp(-k1 * x_check) + amp3 * np.exp(-k3 * x_check))
assert abs(mid_linear[column(x_check)] / two_modes - 1) < 0.01

# Electron spill from the source: nonlinear Poisson, Fermi-Dirac statistics
eta_grid = np.linspace(-30, 10, 401)
u = np.linspace(0, 7, 2801)
integrand = u**2 / (1 + np.exp(u[None, :]**2 - eta_grid[:, None]))
log_fermi = CubicSpline(eta_grid, np.log(4 / np.sqrt(np.pi)
                                         * np.trapezoid(integrand, u, axis=1)
                                         if hasattr(np, 'trapezoid') else
                                         4 / np.sqrt(np.pi)
                                         * np.trapz(integrand, u, axis=1)))
assert abs(np.exp(log_fermi(-20.0) + 20.0) - 1) < 1e-4
donors_cm3, dos_mass = 1e20, 1.08
charge_factor = const.e / const.epsilon_0 * 1e9          # V nm
film_width = np.where(np.arange(ny) <= n_film, step, 0.0)
film_width[[0, n_film]] = step / 2
film_width = np.tile(film_width, nx)


def spill_solution(temperature):
    kt = const.k * temperature / const.e
    states = 2e-27 * (dos_mass * const.m_e * const.k * temperature
                      / (2 * np.pi * const.hbar**2))**1.5
    eta_source = brentq(lambda e: states * np.exp(log_fermi(e)) - donors_cm3 * 1e-21, -5, 9)
    phi = linear.copy()
    change = 1.0
    for _ in range(80):
        eta = eta_source + (phi - barrier) / kt
        density = states * np.exp(log_fermi(eta))
        slope = density * log_fermi(eta, 1) / kt
        residual = operator @ phi - load + charge_factor * film_width * density
        delta = spsolve((operator + diags(charge_factor * film_width * slope)).tocsc(),
                        -residual)
        phi = phi + delta
        change = np.max(np.abs(delta))
        if change < 1e-11:
            break
    assert change < 1e-9
    density = states * np.exp(log_fermi(eta_source + (phi - barrier) / kt))
    return phi, density.reshape(nx, ny)[:, 0] * 1e21


spill, density_mid = spill_solution(300.0)
spill_hot, _ = spill_solution(400.0)
sp1, sp3 = measured_rates(spill)
hot1, hot3 = measured_rates(spill_hot)
assert abs(sp1 / k1 - 1) < 0.01
assert abs(sp3 / k3 - 1) < 0.03
mid_spill = spill.reshape(nx, ny)[:, 0]
keep1 = mid_spill[column(24)] / mid_linear[column(24)]
keep3 = second_part(spill)[column(17)] / second_part(linear)[column(17)]

# Other neglected effects, for the same device
kt300 = const.k * 300 / const.e
h2m = const.hbar**2 / const.m_e / const.e * 1e18         # eV nm^2
confinement = h2m * np.pi**2 / (2 * 0.92 * film**2)
curvature = 2 * barrier * amp1 * k1**2 * np.exp(-k1 * gate_length / 2)
half_angle = np.sqrt(h2m / 0.19 * curvature) / (2 * kt300)
tunnel_gain = half_angle / np.sin(half_angle) - 1
gate_wkb = np.exp(-2 * b * np.sqrt(2 * 0.4 * 3.1 / h2m))
lateral = (mid_spill[column(0.8)] - mid_spill[column(1.2)]) / 0.4 * 10


def share(x):
    return abs(amp3 / amp1) * np.exp(-(k3 - k1) * x)


def ratio_of(thickness, insulator, eps):
    rr = eps_s / eps
    return (mode_rate(thickness / 2, insulator, rr, 3)
            / mode_rate(thickness / 2, insulator, rr, 1))


print(f"film thickness 2a: {film:.1f} nm; insulator b: {b:.1f} nm")
print(f"gate length: {gate_length:.0f} nm; source barrier: {barrier:.2f} eV")
print(f"permittivities film, insulator: {eps_s:.1f}, {eps_i:.1f}; r = {r:.3f}")
print(f"electrical insulator thickness r*b: {r*b:.2f} nm; s = {s_device:.4f}")
print(f"k1, k2 (odd), k3: {k1:.4f}, {k2:.4f}, {k3:.4f} 1/nm")
print(f"decay length, fundamental: {1/k1:.3f} nm = {10/k1:.2f} angstrom")
print(f"decay length, second even: {1/k3:.3f} nm = {10/k3:.2f} angstrom")
print(f"first-order lengths, m=1 and 3: {2*(a+r*b)/np.pi:.3f}, "
      f"{2*(a+r*b)/(3*np.pi):.3f} nm")
print(f"ratio k3/k1, full condition: {k3/k1:.4f}")
print(f"ratio k3/k1, with cubic correction: {3*(1+correction(r, s_device)):.4f}")
print(f"ratio k2/k1 (odd mode): {k2/k1:.4f}")
print(f"ratio, same film, 0.5 nm SiO2: {ratio_of(20, 0.5, eps_i):.4f}")
print(f"ratio, 10 nm film, 1 nm SiO2: {ratio_of(10, 1, eps_i):.4f}")
print(f"ratio, 20 nm film, 2 nm insulator of permittivity 20: {ratio_of(20, 2, 20):.4f}")
print(f"ratio, b/a = 0.01 but r*b = a: {weak_ratio:.4f}")
print(f"midplane amplitudes / barrier, m=1 and 3: {amp1:.4f}, {amp3:.4f}")
print(f"second/fundamental at x = 0: {100*share(0):.2f} %")
print(f"second/fundamental at x = 1/k1: {100*share(1/k1):.2f} %")
print(f"second/fundamental at mid-gate: {100*share(gate_length/2):.4f} %")
print(f"2D Laplace, measured k1, k3: {lin1:.4f}, {lin3:.4f} 1/nm; ratio {lin3/lin1:.3f}")
print(f"source donors: {donors_cm3:.1e} cm^-3; density-of-states mass: {dos_mass:.2f} m_e")
print(f"with spill, 300 K, measured k1, k3: {sp1:.4f}, {sp3:.4f} 1/nm; ratio {sp3/sp1:.3f}")
print(f"with spill, 400 K, apparent k1, k3 (subtracted far field not purely fundamental): {hot1:.4f}, {hot3:.4f} 1/nm; ratio {hot3/hot1:.3f}")
print(f"spill / no spill, 300 K, fundamental amplitude: {keep1:.3f}")
print(f"spill / no spill, 300 K, second even amplitude: {keep3:.3f}")
for x in (2.0, 5.0, 10.0):
    print(f"midplane electron density at x = {x:.0f} nm, 300 K: {density_mid[column(x)]:.2e} cm^-3")
print(f"thermal energy at 300 K: {kt300:.4f} eV")
print(f"lowest confinement energy, valleys with heavy axis across film (mass 0.92 m_e): {confinement:.5f} eV")
print(f"source-drain tunnelling gain of current (0.19 m_e): {100*tunnel_gain:.2f} %")
print(f"transverse part of insulator field at source edge: {barrier/b*10:.1f} MV/cm (rough breakdown: 10)")
print(f"gate tunnelling factor (rough 3.1 eV, 0.4 m_e): {gate_wkb:.1e}")
print(f"lateral midplane field 1 nm from source: {lateral:.2f} MV/cm")
print("done: every assertion held")
```

Output:

```
film thickness 2a: 20.0 nm; insulator b: 1.0 nm
gate length: 50 nm; source barrier: 0.50 eV
permittivities film, insulator: 11.7, 3.9; r = 3.000
electrical insulator thickness r*b: 3.00 nm; s = 0.0769
k1, k2 (odd), k3: 0.1219, 0.2490, 0.3832 1/nm
decay length, fundamental: 8.206 nm = 82.06 angstrom
decay length, second even: 2.609 nm = 26.09 angstrom
first-order lengths, m=1 and 3: 8.276, 2.759 nm
ratio k3/k1, full condition: 3.1447
ratio k3/k1, with cubic correction: 3.2156
ratio k2/k1 (odd mode): 2.0431
ratio, same film, 0.5 nm SiO2: 3.0328
ratio, 10 nm film, 1 nm SiO2: 3.4581
ratio, 20 nm film, 2 nm insulator of permittivity 20: 2.9525
ratio, b/a = 0.01 but r*b = a: 3.9817
midplane amplitudes / barrier, m=1 and 3: 1.2206, -0.3064
second/fundamental at x = 0: 25.10 %
second/fundamental at x = 1/k1: 2.94 %
second/fundamental at mid-gate: 0.0365 %
2D Laplace, measured k1, k3: 0.1218, 0.3822 1/nm; ratio 3.139
source donors: 1.0e+20 cm^-3; density-of-states mass: 1.08 m_e
with spill, 300 K, measured k1, k3: 0.1217, 0.3820 1/nm; ratio 3.138
with spill, 400 K, apparent k1, k3 (subtracted far field not purely fundamental): 0.1218, 0.3715 1/nm; ratio 3.050
spill / no spill, 300 K, fundamental amplitude: 0.921
spill / no spill, 300 K, second even amplitude: 1.048
midplane electron density at x = 2 nm, 300 K: 3.48e+18 cm^-3
midplane electron density at x = 5 nm, 300 K: 7.87e+16 cm^-3
midplane electron density at x = 10 nm, 300 K: 7.17e+14 cm^-3
thermal energy at 300 K: 0.0259 eV
lowest confinement energy, valleys with heavy axis across film (mass 0.92 m_e): 0.00102 eV
source-drain tunnelling gain of current (0.19 m_e): 2.19 %
transverse part of insulator field at source edge: 5.0 MV/cm (rough breakdown: 10)
gate tunnelling factor (rough 3.1 eV, 0.4 m_e): 1.1e-05
lateral midplane field 1 nm from source: 0.51 MV/cm
done: every assertion held
```
